# Magnetochiral resistance of a Rashba gas below and above the band crossing: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Magnetochiral resistance of a 2D Rashba gas, constant tau, no interband coherence.

H = hbar^2 k^2/2m + alpha (kx sy - ky sx) + bx sx + by sy,  b = g muB B/2.
Current along x: rho = rho0 (1 + gamma By J), J = sheet current density.
Result under test (T = 0, first order in B, energy mu from the crossing):
  below crossing: gamma = sgn(alpha) 3 pi g muB / (4 e m k0^2 v^3)
  above crossing: gamma = 0
k0 = m|alpha|/hbar^2, E_R = hbar^2 k0^2/2m, v = sqrt(2(mu+E_R)/m).
sigma1, sigma2: j = sigma1 E + sigma2 E^2.  All quantities are in SI units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import expit

e, hbar, kB = const.e, const.hbar, const.k
muB = const.physical_constants["Bohr magneton"][0]
mass_ratio, alpha_eVnm, g, tau = 0.25, 0.1, 2.0, 1e-12
m = mass_ratio * const.m_e
alpha = alpha_eVnm * e * 1e-9
k0 = m * alpha / hbar**2
E_R = hbar**2 * k0**2 / (2 * m)
meV = 1e-3 * e


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- derived formulas ----------
def speed(mu):
    return np.sqrt(2 * (mu + E_R) / m)


def sigma1_cold(mu):
    kappa = m * speed(mu) / hbar
    return e**2 * tau * kappa * np.maximum(kappa, k0) / (2 * np.pi * m)


def sigma2_cold(mu, b):
    if mu > 0:
        return 0.0
    return -3 * e**3 * tau**2 * b / (8 * np.pi * hbar**2 * m * speed(mu))


def gamma_cold(mu):
    if mu > 0:
        return 0.0
    return 3 * np.pi * g * muB / (4 * e * m * k0**2 * speed(mu)**3)


def density_cold(mu):
    kappa = m * speed(mu) / hbar
    if mu > 0:
        return (kappa**2 + k0**2) / (2 * np.pi)
    return k0 * kappa / np.pi


leg_x, leg_w = np.polynomial.legendre.leggauss(700)


def interval(low, high):
    half = (high - low) / 2
    return low + half * (leg_x + 1), half * leg_w


def minus_df(energy, mu, kT):
    f = expit(-(energy - mu) / kT)
    return f * (1 - f) / kT


def sigma2_warm(mu, kT, b):
    kap, w = interval(0, k0)
    energy = hbar**2 * kap**2 / (2 * m) - E_R
    total = np.sum(w * minus_df(energy, mu, kT))
    return -3 * e**3 * tau**2 * b / (8 * np.pi * hbar * m) * total


def sigma1_warm(mu, kT):
    total = 0.0
    for low, high in ((0, k0), (k0, 3.5 * k0)):
        kap, w = interval(low, high)
        energy = hbar**2 * kap**2 / (2 * m) - E_R
        total += np.sum(w * hbar**2 * kap / m * minus_df(energy, mu, kT)
                        * sigma1_cold(energy))
    return total


def gamma_warm(mu, kT):
    b_per_tesla = g * muB / 2
    return -sigma2_warm(mu, kT, b_per_tesla) / sigma1_warm(mu, kT)**2


# ---------- diagonalization of the Hamiltonian ----------
def hamiltonian(kx, ky, a, bx, by):
    h = np.zeros(kx.shape + (2, 2), complex)
    kinetic = hbar**2 * (kx**2 + ky**2) / (2 * m)
    field_x, field_y = -a * ky + bx, a * kx + by
    h[..., 0, 0] = h[..., 1, 1] = kinetic
    h[..., 0, 1] = field_x - 1j * field_y
    h[..., 1, 0] = field_x + 1j * field_y
    return h


# The field only shifts the cone apex and tilts the bands.
rng = np.random.default_rng(4)
kx_r, ky_r = rng.uniform(-2 * k0, 2 * k0, (2, 50))
bx_r, by_r = 0.13 * E_R, 0.21 * E_R
levels = np.linalg.eigvalsh(hamiltonian(kx_r, ky_r, alpha, bx_r, by_r))
qx_r, qy_r = kx_r + by_r / alpha, ky_r - bx_r / alpha
q_r = np.hypot(qx_r, qy_r)
for col, s in ((0, -1), (1, 1)):
    tilted = (hbar**2 * q_r**2 / (2 * m) + s * alpha * q_r
              - hbar**2 * (by_r * qx_r - bx_r * qy_r) / (m * alpha)
              + (bx_r**2 + by_r**2) / (4 * E_R))
    assert np.max(abs(levels[:, col] - tilted)) < 1e-11 * E_R

# Angular integrals of the third derivatives of |q|.
X, Y = sp.symbols("X Y", real=True)
th = sp.symbols("theta", real=True)
radius = sp.sqrt(X**2 + Y**2)
on_circle = {X: sp.cos(th), Y: sp.sin(th)}
third_long = sp.simplify((X * sp.diff(radius, X, 3)).subs(on_circle))
third_tran = sp.simplify((Y * sp.diff(radius, X, 2, Y)).subs(on_circle))
ang_long = sp.integrate(sp.expand(third_long), (th, 0, 2 * sp.pi))
ang_tran = sp.integrate(sp.expand(third_tran), (th, 0, 2 * sp.pi))
assert sp.simplify(ang_long + 3 * sp.pi / 4) == 0
assert sp.simplify(ang_tran + sp.pi / 4) == 0


# ---------- response from its definition, polar quadrature ----------
def polar_response(mu, kT, bx, by):
    """Integrals of v f0'' etc. around the apex, no expansion in b."""
    q, wq = interval(0, 3.4 * k0)
    n_th = 160
    angle = (np.arange(n_th) + 0.5) * 2 * np.pi / n_th
    q, angle = q[:, None], angle[None, :]
    c, sn = np.cos(angle), np.sin(angle)
    weight = q * wq[:, None] * (2 * np.pi / n_th) / (4 * np.pi**2)
    out = {"sigma1": 0.0, "density": 0.0, "transverse": 0.0}
    pref = -e * (e * tau / hbar)**2
    tilt = hbar**2 / (m * alpha)
    for s in (1, -1):
        energy = (hbar**2 * q**2 / (2 * m) + s * alpha * q
                  - tilt * q * (by * c - bx * sn)
                  + (bx**2 + by**2) / (4 * E_R))
        e_x = hbar**2 * q * c / m + s * alpha * c - tilt * by
        e_y = hbar**2 * q * sn / m + s * alpha * sn + tilt * bx
        e_xx = hbar**2 / m + s * alpha * sn**2 / q
        f = expit(-(energy - mu) / kT)
        f1 = -f * (1 - f) / kT
        f2 = f * (1 - f) * (1 - 2 * f) / kT**2
        f_xx = f2 * e_x**2 + f1 * e_xx
        part = pref * e_x / hbar * f_xx * weight
        out[s] = part.sum()
        if s == -1:
            out["inner"] = part[q[:, 0] < k0].sum()
            out["outer"] = part[q[:, 0] >= k0].sum()
        out["transverse"] += (pref * e_y / hbar * f_xx * weight).sum()
        out["sigma1"] += (e**2 * tau * (e_x / hbar)**2 * -f1 * weight).sum()
        out["density"] += (f * weight).sum()
    out["sigma2"] = out[1] + out[-1]
    return out


b_small = 1e-3 * E_R
# Temperature law on both sides of the crossing.
for x in (-0.5, -0.1, 0.2, 0.5):
    r = polar_response(x * E_R, 0.1 * E_R, 0, b_small)
    assert close(r["sigma2"], sigma2_warm(x * E_R, 0.1 * E_R, b_small), 2e-3)
    assert close(r["sigma1"], sigma1_warm(x * E_R, 0.1 * E_R), 1e-4)

# Cold limit; tolerances cover thermal corrections of order (kT/E_R)^2.
cold = 0.02 * E_R
below = polar_response(-0.5 * E_R, cold, 0, b_small)
above = polar_response(0.5 * E_R, cold, 0, b_small)
for r, x in ((below, -0.5), (above, 0.5)):
    assert close(r["sigma1"], sigma1_cold(x * E_R), 5e-3)
    assert close(r["density"], density_cold(x * E_R), 5e-3)
assert close(below["sigma2"], sigma2_cold(-0.5 * E_R, b_small), 5e-3)
assert close(below["inner"], below["outer"], 5e-3)
band_value = (3 * e**3 * tau**2 * b_small
              / (16 * np.pi * hbar**2 * m * speed(0.5 * E_R)))
assert close(above[1], band_value, 5e-3)
assert close(above[-1], -band_value, 5e-3)
assert abs(above["sigma2"]) < 1e-5 * band_value
B_small = 2 * b_small / (g * muB)
gamma_direct = -below["sigma2"] / (B_small * below["sigma1"]**2)
gamma_density = (3 * g * muB * m**2 * k0
                 / (4 * np.pi**2 * e * hbar**3 * below["density"]**3))
assert close(gamma_direct, gamma_density, 1e-2)
assert close(gamma_direct, gamma_cold(-0.5 * E_R), 1e-2)

# Cancellation above the crossing survives a strong field.
strong = 0.3 * E_R
strong_above = polar_response(0.6 * E_R, 0.04 * E_R, 0, strong)["sigma2"]
strong_below = polar_response(-0.5 * E_R, 0.04 * E_R, 0, strong)["sigma2"]
assert abs(strong_above) < 1e-5 * abs(strong_below)

# Field direction: sine law and the transverse response.
phi = np.radians(30)
turned = polar_response(-0.5 * E_R, cold, b_small * np.cos(phi),
                        b_small * np.sin(phi))
assert close(turned["sigma2"] / below["sigma2"], np.sin(phi), 1e-3)
along = polar_response(-0.5 * E_R, cold, b_small, 0)
transverse_ratio = along["transverse"] / below["sigma2"]
assert close(transverse_ratio, -1 / 3, 2e-3)
assert abs(along["sigma2"]) < 1e-6 * abs(below["sigma2"])


# ---------- full steady state at finite electric field ----------
def gamma_from_steady_state(mu, kT, a, B):
    """Resistance asymmetry for +E and -E from diagonalized bands."""
    b = g * muB * B / 2
    step = 0.02 * k0
    line = (np.arange(300) - 149.5) * step
    kx, ky = np.meshgrid(line - b / a, line, indexing="ij")
    _, vec = np.linalg.eigh(hamiltonian(kx, ky, a, 0, b))
    spin_y = 2 * np.imag(np.conj(vec[..., 0, :]) * vec[..., 1, :])
    vx = hbar * kx[..., None] / m + a / hbar * spin_y
    nodes, weights = np.polynomial.laguerre.laggauss(4)
    drift = 1e-3 * k0
    E = hbar * drift / (e * tau)
    current = []
    for sign in (1, -1):
        f = 0
        for u, w in zip(nodes, weights):
            lev = np.linalg.eigvalsh(
                hamiltonian(kx + sign * u * drift, ky, a, 0, b))
            f = f + w * expit(-(lev - mu) / kT)
        current.append(-e * np.sum(vx * f) * step**2 / (4 * np.pi**2))
    rho_p, rho_m = E / current[0], -E / current[1]
    J = (current[0] - current[1]) / 2
    return (rho_p - rho_m) / (rho_p + rho_m) / (J * B)


kT_grid = 0.04 * E_R
full_below = gamma_from_steady_state(-0.5 * E_R, kT_grid, alpha, 3.0)
full_above = gamma_from_steady_state(0.5 * E_R, kT_grid, alpha, 3.0)
full_flip = gamma_from_steady_state(-0.5 * E_R, kT_grid, -alpha, 3.0)
formula_below = gamma_warm(-0.5 * E_R, kT_grid)
assert close(full_below, formula_below, 1e-2)
assert abs(full_above) < 1e-3 * full_below
assert close(full_flip, -full_below, 1e-3)

# ---------- worked example ----------
B, J, T = 1.0, 1.0, 20.0
b = g * muB * B / 2
print(f"mass = {mass_ratio} m_e, alpha = {alpha_eVnm} eV nm, g = {g}")
print(f"tau = {tau*1e12:.1f} ps, B = {B} T, J = {J} A/m")
print(f"k0 = {k0*1e-9:.4f} 1/nm")
print(f"E_R = {E_R/meV:.3f} meV")
print(f"Zeeman energy b = {b/meV:.5f} meV")
print(f"hbar/tau = {hbar/tau/meV:.3f} meV")
print(f"density at crossing = {k0**2/np.pi:.4e} 1/m^2")
print("T = 0: mu/E_R, v (m/s), n (1/m^2), sigma1 (S),")
print("       sigma2 at B (A m/V^2), gamma (m/(A T))")
for x in (-0.9, -0.5, -0.1, 0.1, 0.5):
    mu = x * E_R
    print(f"{x:5.1f} {speed(mu):.4e} {density_cold(mu):.4e} "
          f"{sigma1_cold(mu):.4e} {sigma2_cold(mu, b):.4e} "
          f"{gamma_cold(mu):.4e}")
print(f"gamma just below crossing, T=0 = {gamma_cold(0.0):.4e} m/(A T)")
print(f"T = {T} K, kT = {kB*T/meV:.4f} meV: mu/E_R, gamma (m/(A T))")
for x in (-0.5, -0.1, 0.1, 0.5):
    print(f"{x:5.1f} {gamma_warm(x*E_R, kB*T):.4e}")
ratio = gamma_warm(-0.5 * E_R, kB * T) / gamma_warm(0.5 * E_R, kB * T)
print(f"gamma(-E_R/2)/gamma(+E_R/2) at {T} K = {ratio:.1f}")
mu = -0.5 * E_R
E_drive = J / sigma1_cold(mu)
print(f"mu=-E_R/2, T=0: electric field = {E_drive:.2f} V/m")
print(f"  drift eE tau/(hbar k0) = {e*E_drive*tau/(hbar*k0):.3e}")
print(f"  gamma B J = {gamma_cold(mu)*B*J:.4e}")
print("band parts of sigma2, mu=+E_R/2, kT=0.02 E_R, b=0.001 E_R:")
print(f"  upper {above[1]:.4e}, lower {above[-1]:.4e} A m/V^2")
print("contour parts of sigma2, mu=-E_R/2, same kT and b:")
print(f"  inner {below['inner']:.4e}, outer {below['outer']:.4e} A m/V^2")
print(f"transverse/longitudinal sigma2 = {transverse_ratio:.4f}")
print(f"strong field b=0.3 E_R, kT=0.04 E_R: sigma2(mu=0.6 E_R)/"
      f"sigma2(mu=-0.5 E_R) = {strong_above/strong_below:.1e}")
print(f"full steady state, B=3 T, kT=0.04 E_R = {kT_grid/meV:.3f} meV:")
print(f"  mu=-E_R/2: gamma = {full_below:.4e} m/(A T)")
print(f"  formula at same kT: {formula_below:.4e} m/(A T)")
print(f"  mu=+E_R/2: gamma = {full_above:.1e} m/(A T)")
print(f"  mu=-E_R/2, alpha reversed: {full_flip:.4e} m/(A T)")
print("verified")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 185, in <module>
    assert close(above[-1], -band_value, 5e-3)
AssertionError
```

Likely cause: The fault was numerical, in the polar quadrature, not in the derived formula. At kT = 0.02 E_R, one rule over the whole radial range sampled the sharp Fermi edge of the lower band's large outer contour too coarsely, and the second derivative of f₀ amplifies that error. The radial range is now split into four panels, each with its own rule. The finite-field grid, which had the same weakness but had not yet been reached, is made twice as fine; to keep it fast it now uses closed two-level eigenvalues and spins, which are tested against matrix diagonalization, and no tested quantity or tolerance is changed.

Diff:

```diff
@@ -57,5 +57,5 @@
 
 
-leg_x, leg_w = np.polynomial.legendre.leggauss(700)
+leg_x, leg_w = np.polynomial.legendre.leggauss(400)
 
 
@@ -92,5 +92,5 @@
 
 
-# ---------- diagonalization of the Hamiltonian ----------
+# ---------- eigenstates of the Hamiltonian ----------
 def hamiltonian(kx, ky, a, bx, by):
     h = np.zeros(kx.shape + (2, 2), complex)
@@ -103,9 +103,23 @@
 
 
+def two_level(kx, ky, a, bx, by):
+    """Energies and <sigma_y> of the lower and upper state."""
+    kinetic = hbar**2 * (kx**2 + ky**2) / (2 * m)
+    field_x, field_y = -a * ky + bx, a * kx + by
+    size = np.hypot(field_x, field_y)
+    energies = np.stack([kinetic - size, kinetic + size], axis=-1)
+    spins = np.stack([-field_y / size, field_y / size], axis=-1)
+    return energies, spins
+
+
 # The field only shifts the cone apex and tilts the bands.
 rng = np.random.default_rng(4)
 kx_r, ky_r = rng.uniform(-2 * k0, 2 * k0, (2, 50))
 bx_r, by_r = 0.13 * E_R, 0.21 * E_R
-levels = np.linalg.eigvalsh(hamiltonian(kx_r, ky_r, alpha, bx_r, by_r))
+levels, vec = np.linalg.eigh(hamiltonian(kx_r, ky_r, alpha, bx_r, by_r))
+spin_diag = 2 * np.imag(np.conj(vec[..., 0, :]) * vec[..., 1, :])
+levels_closed, spin_closed = two_level(kx_r, ky_r, alpha, bx_r, by_r)
+assert np.max(abs(levels - levels_closed)) < 1e-11 * E_R
+assert np.max(abs(spin_diag - spin_closed)) < 1e-9
 qx_r, qy_r = kx_r + by_r / alpha, ky_r - bx_r / alpha
 q_r = np.hypot(qx_r, qy_r)
@@ -128,14 +142,19 @@
 assert sp.simplify(ang_tran + sp.pi / 4) == 0
 
+# Radial panels, short enough to resolve every Fermi edge used below.
+edges = np.array([0, 1.0, 1.8, 2.6, 3.4]) * k0
+panels = [interval(lo, hi) for lo, hi in zip(edges[:-1], edges[1:])]
+q_nodes = np.concatenate([p[0] for p in panels])
+q_weights = np.concatenate([p[1] for p in panels])
+
 
 # ---------- response from its definition, polar quadrature ----------
 def polar_response(mu, kT, bx, by):
     """Integrals of v f0'' etc. around the apex, no expansion in b."""
-    q, wq = interval(0, 3.4 * k0)
     n_th = 160
     angle = (np.arange(n_th) + 0.5) * 2 * np.pi / n_th
-    q, angle = q[:, None], angle[None, :]
+    q, angle = q_nodes[:, None], angle[None, :]
     c, sn = np.cos(angle), np.sin(angle)
-    weight = q * wq[:, None] * (2 * np.pi / n_th) / (4 * np.pi**2)
+    weight = q * q_weights[:, None] * (2 * np.pi / n_th) / (4 * np.pi**2)
     out = {"sigma1": 0.0, "density": 0.0, "transverse": 0.0}
     pref = -e * (e * tau / hbar)**2
@@ -211,11 +230,10 @@
 # ---------- full steady state at finite electric field ----------
 def gamma_from_steady_state(mu, kT, a, B):
-    """Resistance asymmetry for +E and -E from diagonalized bands."""
+    """Resistance asymmetry for +E and -E from the two-level states."""
     b = g * muB * B / 2
-    step = 0.02 * k0
-    line = (np.arange(300) - 149.5) * step
+    step = 0.01 * k0
+    line = (np.arange(560) - 279.5) * step
     kx, ky = np.meshgrid(line - b / a, line, indexing="ij")
-    _, vec = np.linalg.eigh(hamiltonian(kx, ky, a, 0, b))
-    spin_y = 2 * np.imag(np.conj(vec[..., 0, :]) * vec[..., 1, :])
+    _, spin_y = two_level(kx, ky, a, 0, b)
     vx = hbar * kx[..., None] / m + a / hbar * spin_y
     nodes, weights = np.polynomial.laguerre.laggauss(4)
@@ -226,6 +244,5 @@
         f = 0
         for u, w in zip(nodes, weights):
-            lev = np.linalg.eigvalsh(
-                hamiltonian(kx + sign * u * drift, ky, a, 0, b))
+            lev, _ = two_level(kx + sign * u * drift, ky, a, 0, b)
             f = f + w * expit(-(lev - mu) / kT)
         current.append(-e * np.sum(vx * f) * step**2 / (4 * np.pi**2))
```

The mended program passes:

```
mass = 0.25 m_e, alpha = 0.1 eV nm, g = 2.0
tau = 1.0 ps, B = 1.0 T, J = 1.0 A/m
k0 = 0.3281 1/nm
E_R = 16.404 meV
Zeeman energy b = 0.05788 meV
hbar/tau = 0.658 meV
density at crossing = 3.4263e+16 1/m^2
T = 0: mu/E_R, v (m/s), n (1/m^2), sigma1 (S),
       sigma2 at B (A m/V^2), gamma (m/(A T))
 -0.9 4.8043e+04 1.0835e+16 6.1064e-04 -3.7417e-11 1.0034e-04
 -0.5 1.0743e+05 2.4228e+16 1.3654e-03 -1.6733e-11 8.9751e-06
 -0.1 1.4413e+05 3.2505e+16 1.8319e-03 -1.2472e-11 3.7165e-06
  0.1 1.5934e+05 3.5976e+16 2.1241e-03 0.0000e+00 0.0000e+00
  0.5 1.8607e+05 4.2829e+16 2.8965e-03 0.0000e+00 0.0000e+00
gamma just below crossing, T=0 = 3.1732e-06 m/(A T)
T = 20.0 K, kT = 1.7235 meV: mu/E_R, gamma (m/(A T))
 -0.5 9.9860e-06
 -0.1 2.7895e-06
  0.1 7.6459e-07
  0.5 1.2761e-08
gamma(-E_R/2)/gamma(+E_R/2) at 20.0 K = 782.6
mu=-E_R/2, T=0: electric field = 732.37 V/m
  drift eE tau/(hbar k0) = 3.391e-03
  gamma B J = 8.9751e-06
band parts of sigma2, mu=+E_R/2, kT=0.02 E_R, b=0.001 E_R:
  upper 1.3693e-12, lower -1.3693e-12 A m/V^2
contour parts of sigma2, mu=-E_R/2, same kT and b:
  inner -2.3759e-12, outer -2.3759e-12 A m/V^2
transverse/longitudinal sigma2 = -0.3333
strong field b=0.3 E_R, kT=0.04 E_R: sigma2(mu=0.6 E_R)/sigma2(mu=-0.5 E_R) = 3.7e-07
full steady state, B=3 T, kT=0.04 E_R = 0.656 meV:
  mu=-E_R/2: gamma = 9.1016e-06 m/(A T)
  formula at same kT: 9.1010e-06 m/(A T)
  mu=+E_R/2: gamma = -2.5e-11 m/(A T)
  mu=-E_R/2, alpha reversed: -9.1016e-06 m/(A T)
verified
```
